\section*{Choosing an Induced-Dipole Solver: Conjugate Gradients and Divergent Fixed-Point Iteration}

\section{Definitions and conventions}

A program that surrounds a quantum region with polarizable sites, or models a dielectric by such sites, must find their induced dipoles. Two possible solvers are fixed-point iteration and conjugate gradients. This guide derives what the choice between them controls.

Site $i$ carries a point dipole $\mu_i$ and has an isotropic polarizability $\alpha_i>0$. The formulas use Hartree atomic units, in which $4\pi\varepsilon_0=1$ and $\alpha_i$ is a volume. The worked example uses nm and MV/cm. The field at site $i$ due to a dipole at $j$ is $T_{ij}\mu_j$, with
\begin{equation}
T_{ij}=\frac{3\,\hat n\hat n^{T}-1}{r_{ij}^3}\quad(i\ne j),\qquad T_{ii}=0,
\end{equation}
where $\hat n$ is the unit vector along the line joining the sites. The response is linear and static, and $E_i$ is the field of all other sources, held fixed during the solution. Then
\begin{equation}
\mu_i=\alpha_i\Big(E_i+\sum_jT_{ij}\mu_j\Big).
\label{eq:dip}
\end{equation}

Stack all components into vectors and let $\alpha$ be the diagonal matrix of polarizabilities. Dividing by $\alpha$ gives
\begin{equation}
A\mu=E,\qquad A=\alpha^{-1}-T .
\end{equation}
The symmetric matrix $A$ is the induction matrix. Creating the dipoles costs $\frac12\mu^T\alpha^{-1}\mu$, their mutual energy is $-\frac12\mu^TT\mu$, and their energy in the source field is $-\mu^TE$. The sum is
\begin{equation}
U(\mu)=\tfrac12\mu^TA\mu-\mu^TE,\qquad \nabla U=A\mu-E .
\end{equation}
The dipole equations are therefore the condition for a stationary energy. The stationary point is a unique minimum if $A$ is positive definite. If $A$ has a negative eigenvalue, the energy falls without limit along that eigenvector, and a solution of the linear equations is not a stable state.

\section{Two different conditions}

Set $\mu=\alpha^{1/2}y$ and multiply $A\mu=E$ by $\alpha^{1/2}$:
\begin{equation}
Sy=b,\quad S=1-M,\quad M=\alpha^{1/2}T\alpha^{1/2},\quad b=\alpha^{1/2}E .
\end{equation}
Let $m$ denote the eigenvalues of the symmetric matrix $M$. Since $\mu^TA\mu=y^TSy$ and the scaling is invertible, $A$ is positive definite if and only if every $1-m$ is positive:
\begin{equation}
\text{stable dipoles:}\qquad m_{\max}<1 .
\end{equation}

Fixed-point iteration here means the simultaneous update: it inserts the old dipoles of all sites on the right of Eq.~\eqref{eq:dip}. In scaled form this is $y_{n+1}=b+My_n$. The solution obeys $y=b+My$, so subtraction gives the error $e_n=y_n-y$:
\begin{equation}
e_{n+1}=Me_n,\qquad e_n=\sum_m c_m m^n v_m ,
\end{equation}
where $v_m$ are orthonormal eigenvectors and $c_m$ the components of the initial error. Convergence from every start requires
\begin{equation}
\text{fixed point:}\qquad -1<m_{\min}\ \text{ and }\ m_{\max}<1 .
\end{equation}

The extra condition concerns negative $m$. In such a mode the field of the dipoles opposes the dipoles themselves, so the mode is depolarizing. Started from $y_0=0$, the iteration builds the response of one mode as a series,
\begin{equation}
b_m(1+m+m^2+\cdots),\qquad\text{while}\qquad y_m=\frac{b_m}{1-m}.
\end{equation}
For $m=-1.2$ the true response is $b_m/2.2$, smaller than that of independent sites, yet the series alternates with growing terms. Each step answers the previous opposing field with an overcorrection. The divergence belongs to the series and is not a polarization catastrophe, which needs $m\to+1$.

\section{The smallest example}

Two equal sites at distance $r$ do not show the effect. Their modes have $T$ eigenvalues $\pm2/r^3$ along the axis and $\pm1/r^3$ (twice each) across it. The spectrum is symmetric, so both conditions fail together at $\alpha=r^3/2$.

Three equal sites on an equilateral triangle of side $r$ do show it. Take unit dipoles $u_i$ pointing away from the centre. For a pair, $\hat n\cdot u_1=\sqrt3/2$, $\hat n\cdot u_2=-\sqrt3/2$ and $u_1\cdot u_2=-\frac12$, so
\begin{equation}
u_1^TT_{12}u_2=\frac{3(-\frac34)+\frac12}{r^3}=-\frac{7}{4r^3}.
\end{equation}
By reflection symmetry the field at each site is radial. Two neighbours contribute, and $t=-7/(2r^3)$. For dipoles tangential to the circle through the sites, both projections on $\hat n$ are $\frac12$ in size with equal sign, and again $w_1\cdot w_2=-\frac12$. Hence
\begin{equation}
t=2\,\frac{\frac34+\frac12}{r^3}=\frac{5}{2r^3}.
\end{equation}

The other modes lie between these values. Dipoles normal to the plane couple by $-1/r^3$, which gives $-2,1,1$ in units of $r^{-3}$. The remaining in-plane modes form two degenerate pairs $e_1,e_2$. The in-plane trace vanishes, so $2(e_1+e_2)=\frac72-\frac52=1$. The six ordered pairs of sites each contribute $4+1=5$ to the in-plane trace of $T^2$, so $2(e_1^2+e_2^2)=30-\frac{49}4-\frac{25}4=\frac{23}2$. The solutions are $e=1.93$ and $-1.43$.

Stability thus requires $\alpha/r^3<2/5$, but the fixed point requires $\alpha/r^3<2/7$. At $\alpha/r^3=1/3$ the extreme values are $m=-7/6$ and $5/6$: the dipoles are stable, and the radial error grows by $7/6$ per step.

\section{What conjugate gradients do}

Conjugate gradients minimize
\begin{equation}
f(y)=\tfrac12y^TSy-b^Ty .
\end{equation}
Let $r_n=b-Sy_n=-\nabla f$ be the residual, and start with $p_0=r_0$. Each step is
\begin{align}
y_{n+1}&=y_n+a_np_n,& a_n&=\frac{r_n^Tr_n}{p_n^TSp_n},\\
r_{n+1}&=r_n-a_nSp_n,& p_{n+1}&=r_{n+1}+\beta_np_n,\\
\beta_n&=\frac{r_{n+1}^Tr_{n+1}}{r_n^Tr_n}.&&
\end{align}

These coefficients make all residuals orthogonal and all directions conjugate, $p_i^TSp_j=0$ for $i\neq j$. The proof is by induction. Assume both properties up to index $n$, and use $r_j=p_j-\beta_{j-1}p_{j-1}$ (with $r_0=p_0$). Then
\begin{equation}
r_{n+1}^Tr_j=r_n^Tr_j-a_np_n^TSr_j .
\end{equation}
For $j<n$ both terms vanish. For $j=n$ the last product is $p_n^TSp_n$, and the choice of $a_n$ makes the difference zero. Next, $Sp_j=(r_j-r_{j+1})/a_j$ gives
\begin{equation}
p_{n+1}^TSp_j=\frac{r_{n+1}^T(r_j-r_{j+1})}{a_j}+\beta_np_n^TSp_j .
\end{equation}
For $j<n$ this is zero. For $j=n$ it equals $-r_{n+1}^Tr_{n+1}/a_n+\beta_n r_n^Tr_n/a_n$, which vanishes by the choice of $\beta_n$.

The residual $r_n$ is orthogonal to all earlier residuals, and hence to all earlier directions. The gradient of $f$ therefore has no component in the space searched so far, and $y_n$ is the minimum of $f$ in that space. Completing the square gives
\begin{equation}
f(y_n)-f(y)=\tfrac12e_n^TSe_n\equiv\tfrac12\|e_n\|_S^2 ,
\end{equation}
so the method minimizes this energy norm of the error.

The searched space is spanned by $r_0,Sr_0,\dots,S^{n-1}r_0$, and $r_0=-Se_0$. Every candidate error is thus $P(S)e_0$, where $P$ is a polynomial of degree $n$ with $P(0)=1$. Any such polynomial gives an upper bound. Let $\lambda_1=1-m_{\max}$ and $\lambda_2=1-m_{\min}$ be the extreme eigenvalues of $S$, and $\kappa=\lambda_2/\lambda_1$. With the Chebyshev polynomial $C_n$, choose
\begin{equation}
P(\lambda)=\frac{C_n\big((\lambda_2+\lambda_1-2\lambda)/(\lambda_2-\lambda_1)\big)}{C_n(c)},\quad c=\frac{\kappa+1}{\kappa-1}.
\end{equation}
The numerator has magnitude at most 1 on the spectrum. For $c>1$, $C_n(c)=\frac12(z^n+z^{-n})$ with
\begin{equation}
z=c+\sqrt{c^2-1}=\frac{\kappa+1+2\sqrt\kappa}{\kappa-1}=\frac{\sqrt\kappa+1}{\sqrt\kappa-1}.
\end{equation}
Dropping $z^{-n}$ gives
\begin{equation}
\|e_n\|_S\le2\left(\frac{\sqrt\kappa-1}{\sqrt\kappa+1}\right)^n\|e_0\|_S .
\label{eq:cg}
\end{equation}
A depolarizing mode enters through $\lambda_2$ alone. Moving $m_{\min}$ from $-0.9$ to $-1.1$ raises $\lambda_2$ from 1.9 to 2.1, and nothing special happens at $-1$.

\section{Damping as an alternative}

Some programs offer a mixing factor $\omega$, with $y_{n+1}=y_n+\omega(b-Sy_n)$. An error component is then multiplied by $1-\omega\lambda$. For positive definite $S$, convergence requires $0<\omega<2/\lambda_2$. The largest factor is smallest when the two ends of the spectrum have equal and opposite factors, $1-\omega\lambda_1=-(1-\omega\lambda_2)$, so
\begin{equation}
\omega=\frac{2}{\lambda_1+\lambda_2},\qquad \text{factor}=\frac{\kappa-1}{\kappa+1}.
\end{equation}
This cures the divergence, but it needs estimates of the spectrum and has $\kappa$ where Eq.~\eqref{eq:cg} has $\sqrt\kappa$.

The condition $m_{\min}>-1$ belongs to the simultaneous update. A program may instead visit the sites in turn and use each new dipole at once (Gauss--Seidel). Each such update sets the gradient of $U$ with respect to $\mu_i$ to zero, and since the diagonal block $1/\alpha_i$ is positive it minimizes $U$ over that dipole. The energy never rises, and the sweeps converge whenever $A$ is positive definite. On the patch of the worked example below they reach a relative error of $10^{-10}$ in 27 sweeps. The price is a sequential loop over sites, which does not suit codes that obtain all fields together from one lattice or mesh sum.

\section{Density and permittivity}

For equal sites on a simple cubic lattice of spacing $a$, set $u=\alpha/a^3$. A dipole wave of wavevector $q$ sees the tensor $T(q)=\sum_{R\ne0}T(R)\cos(q\cdot R)$. Give its eigenvalues $t$ in units of $a^{-3}$, so that $m=ut$.

At long wavelength the polarization is $P=\mu/a^3$. The macroscopic field is $-4\pi P$ for a longitudinal wave and zero for a transverse one. The local field adds the Lorentz term $4\pi P/3$: cubic symmetry cancels the field of the dipoles inside a sphere around the site, and the continuum outside contributes the field of a spherical cavity. Hence
\begin{equation}
t_{\perp}=\frac{4\pi}{3},\qquad t_{\parallel}=\frac{4\pi}{3}-4\pi=-\frac{8\pi}{3}.
\end{equation}
In a macroscopic field $E$, $P=u(E+4\pi P/3)$. With $x=4\pi u/3$ this gives $4\pi P/E=3x/(1-x)$ and the relative permittivity
\begin{equation}
k=1+\frac{3x}{1-x}=\frac{1+2x}{1-x},\qquad x=\frac{k-1}{k+2}.
\label{eq:cm}
\end{equation}
The uniform longitudinal mode has $m=-2x$. It alone makes the fixed point diverge when $x>\frac12$, that is, when $k>4$.

Shorter waves are more restrictive. An Ewald sum, which splits $1/r$ into a short-range part summed over sites and a smooth part summed over reciprocal vectors, was evaluated on a grid of step $\pi/12a$ in each component of $q$. The extremes were
\begin{equation}
t_{\min}=-9.687,\qquad t_{\max}=5.354 .
\end{equation}
The lowest mode consists of planes polarized along their normal with alternating sign. The highest consists of head-to-tail columns, each antiparallel to its nearest neighbours. In this model the bulk conditions are
\begin{align}
\text{fixed point:}&\quad u<1/9.687=0.1032,\quad k<3.29,\\
\text{stability:}&\quad u<1/5.354=0.1868,\quad k<11.8 .
\end{align}

A finite piece of the lattice stays inside these limits. With $\tilde\mu(q)=\sum_i\mu_ie^{-iq\cdot R_i}$, averages over the Brillouin zone give $\mu^T\mu=\langle|\tilde\mu|^2\rangle$ and $\mu^TT\mu=\langle\tilde\mu^\dagger T(q)\tilde\mu\rangle$. Their ratio cannot leave the range of the eigenvalues of $T(q)$.

\section{Worked example: a dielectric patch}

Take $a=0.36$ nm, so that each site stands for roughly one SiO$_2$ unit, and $k=4.2$, a rough value for a deposited silicon-oxide interlayer dielectric. Equation~\eqref{eq:cm} gives $x=3.2/6.2=0.516$, hence $u=0.1232$ and $\alpha=ua^3=0.00575$ nm$^3$. The patch has $9\times9\times5$ sites, or 1215 unknowns, and a vacuum field of 4.2 MV/cm along its short side. Diagonalization gives
\begin{equation}
m_{\min}=-1.132,\qquad m_{\max}=0.637 .
\end{equation}
The matrix is positive definite, but 20 modes lie below $-1$. The lowest has 99.6\% of its weight along the normal, and neighbouring planes are mainly opposed.

Started from zero dipoles, the fixed point has these errors, relative to the norm of the solution:
\begin{center}
\begin{tabular}{rl}
step & relative error\\
10 & 0.040\\
50 & 4.0\\
100 & $2.0\times10^{3}$\\
200 & $4.7\times10^{8}$
\end{tabular}
\end{center}
The early improvement does not last. The late growth is 1.132 per step, equal to $|m_{\min}|$. Dividing the last error by $1.1318^{200}\approx5.7\times10^{10}$ shows that the lowest mode began at about 0.8\% of the error. The uniform field excites only one other of the 20 modes, with $m=-1.046$ and about 1.8\% of the error. At first the decay of the remaining modes hides both. The residual falls to 5.4\% of its initial norm at step 5 before it grows. A threshold looser than that stops the run with no sign of the divergence and with a true error of a few percent (3\% at step 5); a tighter one is never met. When the 20 modes were projected out at every step, the error in the remaining part fell to $7\times10^{-7}$ of that part after 200 steps. Those modes therefore cause the divergence.

For conjugate gradients,
\begin{equation}
\kappa=\frac{1+1.132}{1-0.637}=5.87,\qquad \frac{\sqrt\kappa-1}{\sqrt\kappa+1}=0.416 .
\end{equation}
The relative residual reached $10^{-10}$ in 22 steps. The bound guarantees a relative energy-norm error of $10^{-10}$ in 28. Optimal damping, $\omega=0.80$, has factor 0.709 and took 53 steps to a relative error of $10^{-10}$.

The central dipole sees a local field of 3.18 MV/cm, or 0.318 V/nm. With $e/(4\pi\varepsilon_0)=1.44$ V\,nm,
\begin{equation}
\mu=\frac{0.00575\times0.318}{1.44}\,e\,\mathrm{nm}=0.00127\,e\,\mathrm{nm}=0.061\ \mathrm{D}.
\end{equation}
In a wide film the local field is $E_0/(1+2x)=4.2/2.03=2.07$ MV/cm, and the dipole is $0.00083\,e$\,nm. The patch value is 54\% higher. The sites missing at the sides would add an opposing field: $-\mu/\rho^3$ for a site of the central plane at distance $\rho$, and a similar total from each of the other four planes. The excess falls to 27\% for a $15\times15\times5$ patch and to 7\% for $45\times45\times5$. A converged solver does not remove this error of geometry.

\subsection{Lower density}

Density can fall in two ways, here with $\alpha$ held fixed. Uniform expansion scales every $m$ with density. At 70\% density, $k=2.70$ and $m_{\min}=-0.792$, and the fixed point reached a relative error of $10^{-10}$ in 79 steps. For the bulk lattice the crossover is at $0.1032/0.1232=84\%$ of the original density.

Removing sites leaves the surviving distances unchanged. The new $M$ is the old one restricted to dipoles on the remaining sites, so its spectrum cannot widen, but it need not shrink in proportion. One random removal of 30\% gave $m_{\min}=-0.950$; sixteen other removals gave $-0.91$ to $-0.97$. The fixed point converges there, but its guaranteed factor is only 0.95 per step. Average density alone therefore does not fix $m_{\min}$ or the rate of convergence.

\subsection{Beside a real oxide}

The cubic array of whole units is a model and not the structure of the glass. Three of its assumptions bear directly on $m_{\min}$.
\begin{itemize}
\item \emph{Point units.} Replacing $1/r$ by $\mathrm{erf}(r/w)/r$, with $w=0.163$ nm chosen so that the smeared tensor tends to $-1/\alpha$ at $r=0$, moves $m_{\min}$ to $-1.07$.
\item \emph{Regular positions.} One sample with random displacements of 0.02 nm rms per axis gave $-1.15$, with $m_{\max}=0.74$. Over eight other samples $m_{\min}$ stayed within 0.01 of $-1.15$, while $m_{\max}$ ranged from 0.75 to 0.85.
\item \emph{Static response.} The static $k$ includes ionic motion. With a rough optical value $k=2.1$, the same patch has $m_{\min}=-0.59$, and the fixed point converges.
\end{itemize}
The last change is the largest, and it matters for embedding with purely electronic polarizabilities. Heating by 400 K, with a rough linear expansion of $5\times10^{-7}$ per K, lowers the density and $|m|$ by 0.06\% at fixed $\alpha$. The wide-film mean field, $4.2/4.2=1.0$ MV/cm, is about a tenth of a rough breakdown field of 10 MV/cm. Models with a dipole on every atom have shorter distances and different polarizabilities, so the limits on $k$ found here do not carry over to them.

\section{Guidance for the setting}

\begin{itemize}
\item Choose conjugate gradients when the interaction is symmetric and the dipoles are stable. Each step needs one product with $T$, as a fixed-point step does.
\item If the fixed point diverges, look at the changes from step to step. Growth without alternation points to $m>1$, and the model itself needs attention: check for sites that are too close or polarizabilities that are too large. Growth with alternating signs points to $m<-1$. A change of solver or damping then suffices only if $m_{\max}<1$ as well, which the pattern does not show. In the bulk cubic lattice and in the patch above, $|t_{\min}|>t_{\max}$, so an alternating mode grows fastest even when the dipoles are unstable. A long single row of sites has the opposite order. The curvature test in the next item can reveal an instability hidden behind an alternating mode, but it need not: with the patch scaled to $m_{\max}=1.02$ and the uniform source, conjugate gradients converge with no signal.
\item Stop if $p^TSp\le0$. This proves, up to rounding, that the matrix is not positive definite. The absence of the signal is weaker evidence, because a source with no component along an unstable mode may never reveal it.
\item Set the threshold on the residual with the softest mode in mind. From $e=-S^{-1}r$ follows $\|e\|\le\|r\|/(1-m_{\max})$. In the example the factor is $1/0.363=2.8$, and it grows without limit as $m_{\max}\to1$.
\item Do not judge a fixed-point run by its first few steps. Its change per step is $y_{n+1}-y_n=b-Sy_n$, the residual itself, and this can shrink before a weakly excited mode takes over.
\end{itemize}

Numerical values quoted here were computed with a short program.
